**Acoustic-phonon mobility of an infinite quantum well**

The program tests μ = 2eħ³ρv_s²L/(3m²D²k_BT), where L is the well width, m the in-plane mass, D the deformation potential, ρ the mass density, v_s the longitudinal sound speed and T the temperature. It asserts that the overlap factor is 3/(2L), both from a diagonalized well and from a sum over phonon momenta. It also asserts the thermal spread of a numerically solved oscillator and the equality μ = eτ/m for a degenerate gas with constant lifetime τ. A Boltzmann equation with inelastic scattering and Bose occupations must agree with the formula within one percent when the sound speed is lowered at fixed ρv_s²; the printed ratios are 1.0000 at two pairs of width and temperature. For an 8 nm strained silicon well at 77 K, with rough typical parameters, the formula gives about 2.9 × 10⁴ cm²/Vs. At the real sound speed the inelastic solution lies about 5 percent higher. The output also estimates neglected effects one at a time. The largest printed ratio, 2.1 for screening at 2 × 10¹¹ cm⁻², is an overestimate, because the program uses the long-wavelength response at all momenta. The static response at finite momentum gives about 1.7, and about 1.6 with the slight degeneracy included.

## Verification by program

```python
"""
Result under test: acoustic-phonon mobility in the lowest subband of an
infinite quantum well,
    mu = 2 e hbar^3 rho v^2 L / (3 m^2 D^2 kB T),
with L well width, m in-plane mass, D deformation potential, rho mass
density, v longitudinal sound speed and T temperature.
The overlap factor is the integral of psi^4, claimed to be 3/(2L).
Physical inputs are stored in SI units; some steps use scaled or
dimensionless variables.
Example: strained silicon well, with rough typical parameters.
"""
import numpy as np
from scipy.constants import e, hbar, k as kB, m_e, epsilon_0, pi
from scipy.linalg import eigh_tridiagonal

nm = 1e-9
meV = 1e-3 * e
L = 8 * nm
T = 77.0
m = 0.19 * m_e             # in-plane mass
m_z = 0.92 * m_e           # mass along the growth direction
D = 9.0 * e
rho = 2330.0
v = 9000.0
kT = kB * T


def mobility_formula(width, temp):
    return (2 * e * hbar**3 * rho * v**2 * width
            / (3 * m**2 * D**2 * kB * temp))


def solve_well(width, barrier, pad, points):
    """Two lowest levels and overlap integrals by finite differences."""
    h = (width + 2 * pad) / (points + 1)
    z = h * np.arange(1, points + 1) - pad
    potential = np.where((z < 0) | (z > width), barrier, 0.0)
    hop = hbar**2 / (2 * m_z * h**2)
    # Energies are scaled to meV to avoid very small numbers in the eigensolver.
    levels, vec = eigh_tridiagonal((2 * hop + potential) / meV,
                                  -hop / meV * np.ones(points - 1),
                                  select='i', select_range=(0, 1))
    prob = vec**2 / h
    return (levels * meV, np.sum(prob[:, 0]**2) * h,
            np.sum(prob[:, 0] * prob[:, 1]) * h)


def overlap_squared(width, qz):
    """Squared Fourier transform of the subband density, by quadrature."""
    count = 400
    dz = width / count
    z = (np.arange(count) + 0.5) * dz
    density = 2 / width * np.sin(pi * z / width)**2
    return (np.cos(np.outer(qz, z - width / 2)) @ density * dz)**2


def full_boltzmann(width, temp, speed, mass_density):
    """Nondegenerate mobility with inelastic scattering and Bose factors."""
    thermal = kB * temp
    energy = (np.arange(60) + 0.5) * 0.2 * thermal
    theta = (np.arange(32) + 0.5) * pi / 32
    dqz = 12 * pi / width / 60
    qz = (np.arange(60) + 0.5) * dqz
    form = overlap_squared(width, qz)[None, None, :]
    E = energy[:, None, None]
    cosine = np.cos(theta)[None, :, None]
    qz3 = qz[None, None, :]
    k_in = np.sqrt(2 * m * E) / hbar
    branches = []
    total_out = np.zeros(len(energy))
    for sign in (1, -1):       # absorption, emission
        final = E + sign * hbar * speed * qz3 + 0 * cosine
        for _ in range(45):
            k_out = np.sqrt(2 * m * np.maximum(final, 0)) / hbar
            q = np.sqrt(np.maximum(k_in**2 + k_out**2
                        - 2 * k_in * k_out * cosine, 0) + qz3**2)
            final = E + sign * hbar * speed * q
        # Below this energy electrons are slower than about the sound speed;
        # that sliver of phase space is dropped.
        allowed = final > m * speed**2
        k_out = np.sqrt(2 * m * np.where(allowed, final, thermal)) / hbar
        slope = speed * m * (k_out - k_in * cosine) / (hbar * q * k_out)
        bose = 1 / np.expm1(hbar * speed * q / thermal)
        occupation = bose if sign == 1 else bose + 1
        coupling = D**2 * hbar * q / (2 * mass_density * speed)
        # Factors 2 cover negative angles and negative qz.
        measure = 2 * (pi / 32) * 2 * dqz / (2 * pi)
        weight = (2 * pi / hbar * m / (4 * pi**2 * hbar**2) * measure
                  * form * coupling * occupation / np.abs(1 - sign * slope))
        weight = np.where(allowed, weight, 0.0)
        total_out += weight.sum(axis=(1, 2))
        branches.append((final, weight * cosine * k_out / k_in))
    tau = 1 / total_out
    for _ in range(30):
        back = sum((w * np.interp(f, energy, tau)).sum(axis=(1, 2))
                   for f, w in branches)
        new_tau = (1 + back) / total_out
        change = np.max(np.abs(new_tau / tau - 1))
        tau = new_tau
    assert change < 1e-6
    boltz = energy * np.exp(-energy / thermal)
    return e / m * np.sum(boltz * tau) / np.sum(boltz)


def elastic_ratio(kernel):
    """Mobility over formula when the constant kernel 1 becomes kernel(q)."""
    x = (np.arange(200) + 0.5) * 0.07
    theta = (np.arange(2000) + 0.5) * pi / 2000
    k_in = np.sqrt(2 * m * kT * x) / hbar
    q = 2 * k_in[:, None] * np.sin(theta / 2)[None, :]
    rate = np.mean((1 - np.cos(theta)) * kernel(q), axis=1)
    return np.sum(x * np.exp(-x) / rate) / np.sum(x * np.exp(-x))


# Thermal spread of a quantum oscillator, in units hbar = mass = omega = 1.
x_osc = np.linspace(-15, 15, 501)
h_osc = x_osc[1] - x_osc[0]
lev, vec = eigh_tridiagonal(1 / h_osc**2 + x_osc**2 / 2,
                            -0.5 / h_osc**2 * np.ones(500))
t_osc = 5.0
pop = np.exp(-(lev - lev[0]) / t_osc)
spread = np.sum(pop * (x_osc**2 @ vec**2)) / pop.sum()
bose_spread = 0.5 * (2 / np.expm1(1 / t_osc) + 1)
assert abs(spread / bose_spread - 1) < 0.005   # grid error of the oscillator
assert abs(spread / t_osc - 1) < 0.01          # classical equipartition

# Well levels and overlaps from diagonalization.
levels, psi4, cross = solve_well(L, 0.0, 0.0, 800)
E1 = hbar**2 * pi**2 / (2 * m_z * L**2)
gap = 3 * E1
assert abs(psi4 * L / 1.5 - 1) < 1e-4
assert abs(cross * L - 1) < 1e-4
assert abs((levels[1] - levels[0]) / gap - 1) < 1e-4

# Sum over perpendicular phonon momentum.
dqz = 12 * pi / L / 600
qz = (np.arange(600) + 0.5) * dqz
form = overlap_squared(L, qz)
parseval = 2 * np.sum(form) * dqz / (2 * pi)
assert abs(parseval * L / 1.5 - 1) < 1e-3

# Constant lifetime gives the same mobility in a degenerate gas.
x = np.linspace(0, 60, 60001)
fermi = 1 / (np.exp(x - 5) + 1)
drift = np.trapezoid(x * fermi * (1 - fermi), x) if hasattr(
    np, 'trapezoid') else np.trapz(x * fermi * (1 - fermi), x)
number = np.trapezoid(fermi, x) if hasattr(
    np, 'trapezoid') else np.trapz(fermi, x)
degenerate_ratio = drift / number
assert abs(degenerate_ratio - 1) < 1e-4

# Full kinetic equation approaches the formula for slow sound at fixed
# stiffness; remaining inelasticity and grids justify one percent.
limits = []
for width, temp in ((L, T), (2 * L, 2 * T)):
    numeric = full_boltzmann(width, temp, v / 20, rho * 400)
    limits.append(numeric / mobility_formula(width, temp))
    assert abs(limits[-1] - 1) < 0.01
inelastic = full_boltzmann(L, T, v, rho) / mobility_formula(L, T)

mu = mobility_formula(L, T)
rate = m * D**2 * kT / (hbar**3 * rho * v**2) * 1.5 / L
tau = 1 / rate

# Second subband: elastic scattering within and between both subbands.
r = np.exp(-gap / kT)
above = (1 + gap / kT) * r
slow = psi4 / (psi4 + cross)
two_band = (1 - above + slow * above + slow * r) / (1 + r)

# Finite barriers.
barrier = 150 * meV
finite_levels, finite_psi4, _ = solve_well(L, barrier, 5 * nm, 1799)
finite_ratio = 1.5 / L / finite_psi4

# Screening by the electron gas, long-wavelength nondegenerate response.
eps = 11.7 * epsilon_0
q_table = np.linspace(0, 1.5e9, 200)
dz = L / 200
z = (np.arange(200) + 0.5) * dz
dens = 2 / L * np.sin(pi * z / L)**2 * dz
distance = np.abs(z[:, None] - z[None, :])
coulomb = np.array([dens @ np.exp(-q * distance) @ dens for q in q_table])


def screening_ratio(n):
    qs = e**2 * n / (2 * eps * kT)
    return elastic_ratio(lambda q: (q / (q + qs * np.interp(
        q, q_table, coulomb)))**2)


n_low, n_high = 2e14, 2e15
qs_low = e**2 * n_low / (2 * eps * kT)
screen_low, screen_high = screening_ratio(n_low), screening_ratio(n_high)
degeneracy = n_low / (2 * m / (pi * hbar**2) * kT)

# Anisotropic coupling: dilation and uniaxial constants, LA and TA modes
# of an elastically isotropic medium; silicon itself is elastically cubic.
Xi_d, Xi_u, v_t = 1.1 * e, 9.0 * e, 5400.0
c2 = qz[None, :]**2 / (qz[None, :]**2 + q_table[:, None]**2)
strength = ((Xi_d + Xi_u * c2)**2
            + (v / v_t)**2 * Xi_u**2 * c2 * (1 - c2)) / D**2
aniso_table = strength @ form / form.sum()
aniso = elastic_ratio(lambda q: np.interp(q, q_table, aniso_table))

# Intervalley phonon absorption relative to acoustic scattering.
E_iv, D_iv = 62 * meV, 1.1e11 * e
intervalley = (D_iv**2 * hbar**2 / (2 * rho * E_iv) / np.expm1(E_iv / kT)
               / (D**2 * kT / (rho * v**2)))

# Roughness of one interface and remote charge, relative to phonons.
phonon_strength = D**2 * kT / (rho * v**2) * 1.5 / L
step, corr = 0.28 * nm, 6 * nm
rough_strength = (2 * E1 / L * step)**2 * pi * corr**2
rough = elastic_ratio(lambda q: 1 + rough_strength / phonon_strength
                      * np.exp(-(q * corr)**2 / 4))
n_charge, far = 1e15, 50 * nm
charge = elastic_ratio(lambda q: 1 + n_charge * np.exp(-2 * q * far)
                       * (e**2 / (2 * eps * (q + qs_low)))**2
                       / phonon_strength)

q_rms = np.sqrt(np.sum(qz**2 * form) / np.sum(form))

print("INPUTS (rough typical values, strained Si well)")
print(f"well width L = {L/nm:.1f} nm")
print(f"temperature T = {T:.0f} K")
print(f"in-plane mass = {m/m_e:.2f} electron masses")
print(f"out-of-plane mass = {m_z/m_e:.2f} electron masses")
print(f"deformation potential D = {D/e:.1f} eV")
print(f"mass density = {rho/1000:.2f} g/cm3")
print(f"longitudinal sound speed = {v/1000:.1f} km/s")
print("CHECKS")
print(f"oscillator spread: numeric {spread:.4f}, Bose {bose_spread:.4f},"
      f" classical {t_osc:.4f} (dimensionless)")
print(f"L * integral psi^4, diagonalization = {psi4*L:.5f}")
print(f"L * momentum integral of overlap = {parseval*L:.5f}")
print(f"L * integral psi1^2 psi2^2 = {cross*L:.5f}")
print(f"degenerate-gas mobility / (e tau/m) = {degenerate_ratio:.6f}")
print(f"slow-sound Boltzmann / formula, L and T = {limits[0]:.4f}")
print(f"slow-sound Boltzmann / formula, 2L and 2T = {limits[1]:.4f}")
print("RESULTS")
print(f"form factor 3/(2L) = {1.5/L*nm:.4f} 1/nm")
print(f"thermal energy = {kT/meV:.3f} meV")
print(f"scattering rate = {rate/1e12:.4f} 1/ps")
print(f"lifetime = {tau*1e12:.3f} ps")
print(f"mobility = {mu*1e4:.0f} cm2/Vs = {mu:.3f} m2/Vs")
print("NEGLECTED EFFECTS (mobility ratios: with effect / formula)")
print(f"phonon energy at rms qz = {hbar*v*q_rms/meV:.3f} meV")
print(f"inelasticity and Bose factors: ratio {inelastic:.3f}")
print(f"lowest level = {E1/meV:.2f} meV; subband gap = {gap/meV:.2f} meV")
print(f"second/first subband population = {100*r:.2f} percent")
print(f"second subband: ratio {two_band:.3f}")
print(f"gap / thermal energy at 300 K = {gap/(kB*300):.2f}")
print(f"barrier = {barrier/meV:.0f} meV; finite-well lowest level ="
      f" {finite_levels[0]/meV:.2f} meV")
print(f"finite barriers: ratio {finite_ratio:.3f}")
print(f"screening, density {n_low/1e4:.1e} cm^-2: ratio {screen_low:.3f}")
print(f"screening, density {n_high/1e4:.1e} cm^-2: ratio {screen_high:.3f}")
print(f"density / (density of states * kT), low density = {degeneracy:.4f}")
print(f"dilation, uniaxial constants = {Xi_d/e:.1f}, {Xi_u/e:.1f} eV;"
      f" TA speed = {v_t/1000:.1f} km/s")
print(f"anisotropic coupling with TA, isotropic elasticity: ratio {aniso:.3f}")
print(f"equivalent single D = {D/e/np.sqrt(aniso):.2f} eV")
print(f"intervalley phonon = {E_iv/meV:.0f} meV, coupling ="
      f" {D_iv/e/100:.1e} eV/cm")
print(f"intervalley absorption rate / acoustic rate = {intervalley:.1e}")
print(f"roughness height = {step/nm:.2f} nm, length = {corr/nm:.1f} nm")
print(f"one rough interface added: ratio {rough:.3f}")
print(f"remote charge {n_charge/1e4:.1e} cm^-2 at {far/nm:.0f} nm")
print(f"remote charge added: ratio {charge:.3f}")
print(f"level broadening hbar/tau = {hbar*rate/meV:.3f} meV")
print(f"field where drift speed equals sound speed = {v/mu/100:.1f} V/cm")
print("finished without a failed check")
```

Output:

```
INPUTS (rough typical values, strained Si well)
well width L = 8.0 nm
temperature T = 77 K
in-plane mass = 0.19 electron masses
out-of-plane mass = 0.92 electron masses
deformation potential D = 9.0 eV
mass density = 2.33 g/cm3
longitudinal sound speed = 9.0 km/s
CHECKS
oscillator spread: numeric 5.0165, Bose 5.0167, classical 5.0000 (dimensionless)
L * integral psi^4, diagonalization = 1.50000
L * momentum integral of overlap = 1.50000
L * integral psi1^2 psi2^2 = 1.00000
degenerate-gas mobility / (e tau/m) = 1.000000
slow-sound Boltzmann / formula, L and T = 1.0000
slow-sound Boltzmann / formula, 2L and 2T = 1.0000
RESULTS
form factor 3/(2L) = 0.1875 1/nm
thermal energy = 6.635 meV
scattering rate = 0.3241 1/ps
lifetime = 3.086 ps
mobility = 28564 cm2/Vs = 2.856 m2/Vs
NEGLECTED EFFECTS (mobility ratios: with effect / formula)
phonon energy at rms qz = 2.686 meV
inelasticity and Bose factors: ratio 1.055
lowest level = 6.39 meV; subband gap = 19.16 meV
second/first subband population = 5.57 percent
second subband: ratio 0.897
gap / thermal energy at 300 K = 0.74
barrier = 150 meV; finite-well lowest level = 4.97 meV
finite barriers: ratio 1.136
screening, density 2.0e+10 cm^-2: ratio 1.095
screening, density 2.0e+11 cm^-2: ratio 2.139
density / (density of states * kT), low density = 0.0190
dilation, uniaxial constants = 1.1, 9.0 eV; TA speed = 5.4 km/s
anisotropic coupling with TA, isotropic elasticity: ratio 1.305
equivalent single D = 7.88 eV
intervalley phonon = 62 meV, coupling = 1.1e+09 eV/cm
intervalley absorption rate / acoustic rate = 5.6e-04
roughness height = 0.28 nm, length = 6.0 nm
one rough interface added: ratio 0.927
remote charge 1.0e+11 cm^-2 at 50 nm
remote charge added: ratio 0.872
level broadening hbar/tau = 0.213 meV
field where drift speed equals sound speed = 31.5 V/cm
finished without a failed check
```
